# Fringing capacitance of a circular flake above a gate: test program

```python
# Result under test: a thin conducting disc (radius a) at height h above an
# infinite grounded gate, in a uniform dielectric eps, has for h << a
#   C = (eps pi a^2/h) (1 + F),  F = (2h/(pi a)) (ln(8 pi a/h) - 1).
# Scaled units in the tests: a = eps = V = 1, so C is in units of eps*a.
# Rim tests use h = 1 and delta = distance inward from the rim.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipkm1, wrightomega


def fringe_asymptotic(h):
    return 2*h/np.pi*(np.log(8*np.pi/h) - 1)


def love_capacitance(h, n):
    """Disc above gate from Love's integral equation, Gauss quadrature."""
    x, w = np.polynomial.legendre.leggauss(n)
    t, w = (x + 1)/2, w/2
    d = 2*h
    minus = t[:, None] - t[None, :]
    plus = t[:, None] + t[None, :]
    kernel = (d/(d*d + minus**2) + d/(d*d + plus**2))/np.pi
    f = np.linalg.solve(np.eye(n) - kernel*w[None, :],
                        np.full(n, 2/np.pi))
    return 4*np.pi*np.sum(w*f)


def ring_potential(n, gap):
    """Coulomb potential of unit-charge rings on coaxial rings, distance gap.
    The log singularity of a ring on itself is replaced by its
    quadrature-corrected value."""
    step = np.pi/2/n
    theta = (np.arange(n) + 0.5)*step
    r = np.sin(theta)
    s2 = (r[:, None] + r[None, :])**2 + gap**2
    p = ((r[:, None] - r[None, :])**2 + gap**2)/s2
    if gap == 0:
        np.fill_diagonal(p, 1.0)
    k = ellipkm1(p)
    if gap == 0:
        np.fill_diagonal(k, np.log(16*np.pi*r/(np.cos(theta)*step)))
    return 2/np.pi*k/np.sqrt(s2)/(4*np.pi)


def ring_charges(h, n, beta=0.0, images=1):
    """Ring charges at unit potential; beta = (eps_below - eps_above)/sum.
    beta = 0 is the uniform dielectric; unit of eps is eps_below."""
    m = ring_potential(n, 0.0)
    for j in range(1, images + 1):
        m -= (1 + beta)*(-beta)**(j - 1)*ring_potential(n, 2*j*h)
    return np.linalg.solve((1 + beta)*m, np.ones(n))


# --- full solution: two independent methods, and convergence
h0 = 0.1
c_love = love_capacitance(h0, 200)
shift_love = abs(c_love - love_capacitance(h0, 100))/c_love
c_ring = ring_charges(h0, 400).sum()
ring_diff = abs(c_ring/c_love - 1)
assert shift_love < 1e-8
assert ring_diff < 1e-3
c_free = np.linalg.solve(ring_potential(400, 0.0), np.ones(400)).sum()
assert abs(c_free/8 - 1) < 1e-3  # isolated disc: C = 8 eps a

# --- image argument: two real discs, 2h apart, solved together
n2 = 200
own, mutual = ring_potential(n2, 0.0), ring_potential(n2, 2*h0)
both = np.block([[own, mutual], [mutual, own]])
volts = np.concatenate([np.full(n2, 0.5), np.full(n2, -0.5)])
c_two = np.linalg.solve(both, volts)[:n2].sum()
assert abs(2*c_two/c_love - 1) < 1e-3

# --- upper-face charge: surface integral, loop integral, logarithm


def loop_charge(b):
    def g(q):
        return np.cos(q)/np.sqrt((1 - b)**2 + 4*b*np.sin(q/2)**2)
    cut = 10*(1 - b)
    return 2*b*(quad(g, 0, cut)[0] + quad(g, cut, np.pi)[0])


def surface_integrand(t, r):
    s = 1/t  # radius outside the disc
    m = 4*r*s/(r + s)**2
    return r*4*ellipe(m)/((r + s)*(s - r)**2)/t**3


q_surface = dblquad(surface_integrand, 0, 0.9, 1e-9, 1,
                    epsabs=1e-7, epsrel=1e-7)[0]
assert abs(q_surface/loop_charge(0.9) - 1) < 1e-5
assert abs(loop_charge(0.999) - 2*(np.log(8/0.001) - 2)) < 0.03

# --- rim: conformal solution, charge of each face


def rim_roots(delta):
    def g(u):
        return np.exp(u) - 1 - u - np.pi*delta
    return brentq(g, 1e-12, 50), brentq(g, -np.pi*delta - 2, 0)


def rim_potential(x, y):
    z = np.pi*(x + 1j*y) - 1
    return (z - wrightomega(z)).imag/np.pi


eta = 1e-6
edges = np.linspace(0, np.sqrt(3.0), 4001)
mid = (edges[1:] + edges[:-1])/2
for root, side in zip(rim_roots(3.0), (1, -1)):
    field = (1 - rim_potential(-mid**2, 1 + side*eta))/eta
    charge = np.sum(2*mid*field)*(edges[1] - edges[0])
    # finite offset eta from the plate costs about sqrt(eta) at the rim
    assert abs(charge - abs(root)/np.pi) < 5e-3
up, low = rim_roots(1000.0)
assert abs(up - np.log(1000*np.pi)) < 5e-3
assert abs(-low - (1000*np.pi + 1)) < 1e-6

# --- rim solution against the ring charges of a real disc
h_small, n_small = 0.01, 700
q_small = ring_charges(h_small, n_small)
cell_edges = np.sin(np.arange(n_small + 1)*np.pi/2/n_small)
first = int(np.argmin(abs(cell_edges - (1 - 3*h_small))))
delta = 1 - cell_edges[first]
up, low = rim_roots(delta/h_small)
strip = 2*np.pi*(1 - delta/2)*(up - low)/np.pi
# curvature of the rim gives corrections of order delta/a = 0.03
assert abs(q_small[first:].sum()/strip - 1) < 0.03

# --- size of the error of the asymptotic formula as h/a falls
study = []
for h, n in ((0.1, 200), (0.05, 300), (0.02, 500), (0.01, 800),
             (0.005, 1300)):
    full = love_capacitance(h, n)*h/np.pi - 1
    rest = (full - fringe_asymptotic(h))*np.pi/h
    scaled = rest/(h*np.log(8*np.pi/h)**2)
    study.append((h, 100*full, 100*fringe_asymptotic(h), rest, scaled))
    assert 0.25 < scaled < 0.36
assert all(p[3] > q[3] for p, q in zip(study, study[1:]))

# --- worked example: graphene in silicon dioxide over a metal gate
radius, height, eps_r, gate_v, temp = 1e-6, 100e-9, 3.9, 5.0, 300.0
eps = eps_r*sc.epsilon_0
fringe = fringe_asymptotic(height/radius)
fringe_full = c_love*h0/np.pi - 1
d_wrong = height/radius
fringe_wrong = d_wrong/np.pi*(np.log(16*np.pi/d_wrong) - 1)
assert abs(100*fringe - 29) < 0.5
c_plate = eps*np.pi*radius**2/height
mean_field = gate_v/height
density = eps*mean_field/sc.e

# --- vacuum above the flake: image series checked by interface matching
beta = (eps_r - 1)/(eps_r + 1)
for kh in (0.2, 1.0):
    system = np.array([[eps_r*np.cosh(kh), 1.0], [np.sinh(kh), -1.0]])
    direct = np.linalg.solve(system, [1.0, 0.0])[1]
    series = 1 - (1 + beta)*sum((-beta)**(j - 1)*np.exp(-2*j*kh)
                                for j in range(1, 41))
    assert abs(direct - series/(eps_r + 1)) < 1e-7
c_bare = ring_charges(h0, 300, beta, 40).sum()
fringe_bare = c_bare*h0/np.pi - 1
assert 0 < fringe_bare < fringe_full

# --- finite density of states and temperature
v_fermi = 1e6


def fermi_ev(n):
    return sc.hbar*v_fermi*np.sqrt(np.pi*n)/sc.e


n_real = brentq(lambda n: fermi_ev(n) + sc.e*n*height/eps - gate_v,
                1e10, density)
loss = 1 - n_real/density
thermal = sc.k*temp/sc.e

# --- rim field, breakdown and tunnelling
rim_distance = 1e-9
u_low = rim_roots(rim_distance/height)[1]
rim_field = mean_field/(1 - np.exp(u_low))
numeric = (1 - rim_potential(-rim_distance/height, 1 - eta))/eta
assert abs(numeric*mean_field/rim_field - 1) < 1e-3
barrier, mass, breakdown = 3.0, 0.4, 10.0
width = barrier/rim_field


def decay(x):
    energy = max(barrier - rim_field*x, 0.0)*sc.e
    return 2*np.sqrt(2*mass*sc.m_e*energy)/sc.hbar


wkb = width*quad(lambda s: decay(s*width), 0, 1)[0]
wkb_formula = (4*np.sqrt(2*mass*sc.m_e)*(barrier*sc.e)**1.5
               / (3*sc.hbar*sc.e*rim_field))
assert abs(wkb/wkb_formula - 1) < 1e-5

# --- induced charge beyond a finite gate radius (point-charge estimate)
gate_radius = 10e-6
ratio = gate_radius/height
outside = 1/np.sqrt(1 + ratio**2)
inside = quad(lambda s: s/(1 + s*s)**1.5, 0, ratio, limit=200,
              points=[1.0, 10.0])[0]
assert abs(inside + outside - 1) < 1e-6

print(f"flake radius: {radius*1e6:.1f} um")
print(f"height above gate: {height*1e9:.0f} nm")
print(f"relative permittivity (rough): {eps_r:.1f}")
print(f"gate voltage: {gate_v:.1f} V")
print(f"temperature: {temp:.0f} K")
print(f"ln(8 pi a/h): {np.log(8*np.pi*radius/height):.4f}")
print(f"prefactor 2h/(pi a): {2*height/(np.pi*radius):.5f}")
print(f"fringing, asymptotic formula: {100*fringe:.2f} %")
print(f"fringing, full solution: {100*fringe_full:.2f} %")
print(f"fringing if d = h is wrongly used: {100*fringe_wrong:.2f} %")
print(f"parallel-plate capacitance: {c_plate*1e18:.1f} aF")
print(f"capacitance, asymptotic: {c_plate*(1+fringe)*1e18:.1f} aF")
print(f"capacitance, full: {c_plate*(1+fringe_full)*1e18:.1f} aF")
print(f"asymptotic C below full C by: "
      f"{100*(1-(1+fringe)/(1+fringe_full)):.2f} %")
print(f"Love equation, shift 100 to 200 nodes: {shift_love:.1e} (relative)")
print(f"charge rings against Love equation: {ring_diff:.1e} (relative)")
print("h/a, full %, asymptotic %, rest of C/(eps a), "
      "rest/((h/a) ln^2(8 pi a/h)):")
for row in study:
    print("  {:.3f}  {:.3f}  {:.3f}  {:.4f}  {:.4f}".format(*row))
print(f"mean field under flake: {mean_field*1e-8:.2f} MV/cm")
print(f"plate sheet density: {density*1e-4:.3e} cm^-2")
print(f"fringing, vacuum above flake: {100*fringe_bare:.2f} %")
print(f"Fermi velocity (rough): {v_fermi:.1e} m/s")
print(f"Fermi energy: {fermi_ev(n_real):.4f} eV")
print(f"charge lost to density of states, uniform sheet: {100*loss:.2f} %")
print(f"kT: {thermal:.4f} eV")
print(f"kT/E_F: {thermal/fermi_ev(n_real):.3f}")
print(f"distance from rim for field: {rim_distance*1e9:.1f} nm")
print(f"rim field there (straight rim): {rim_field*1e-8:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"rim field/breakdown field: {rim_field*1e-8/breakdown:.2f}")
print(f"tunnel barrier (rough): {barrier:.1f} eV")
print(f"tunnel mass (rough): {mass:.1f} electron masses")
print(f"WKB exponent at rim field: {wkb:.0f}")
print(f"gate radius for estimate: {gate_radius*1e6:.0f} um")
print(f"induced charge beyond it: {100*outside:.2f} %")
print("checks complete")
```

It prints:

```
flake radius: 1.0 um
height above gate: 100 nm
relative permittivity (rough): 3.9
gate voltage: 5.0 V
temperature: 300 K
ln(8 pi a/h): 5.5268
prefactor 2h/(pi a): 0.06366
fringing, asymptotic formula: 28.82 %
fringing, full solution: 31.80 %
fringing if d = h is wrongly used: 16.62 %
parallel-plate capacitance: 1084.8 aF
capacitance, asymptotic: 1397.5 aF
capacitance, full: 1429.8 aF
asymptotic C below full C by: 2.26 %
Love equation, shift 100 to 200 nodes: 6.5e-15 (relative)
charge rings against Love equation: 1.0e-08 (relative)
h/a, full %, asymptotic %, rest of C/(eps a), rest/((h/a) ln^2(8 pi a/h)):
  0.100  31.800  28.818  0.9367  0.3066
  0.050  17.559  16.615  0.5930  0.3066
  0.020  8.012  7.813  0.3134  0.3077
  0.010  4.408  4.348  0.1893  0.3089
  0.005  2.412  2.394  0.1126  0.3100
mean field under flake: 0.50 MV/cm
plate sheet density: 1.078e+12 cm^-2
fringing, vacuum above flake: 15.27 %
Fermi velocity (rough): 1.0e+06 m/s
Fermi energy: 0.1197 eV
charge lost to density of states, uniform sheet: 2.39 %
kT: 0.0259 eV
kT/E_F: 0.216
distance from rim for field: 1.0 nm
rim field there (straight rim): 2.17 MV/cm
breakdown field (rough): 10 MV/cm
rim field/breakdown field: 0.22
tunnel barrier (rough): 3.0 eV
tunnel mass (rough): 0.4 electron masses
WKB exponent at rim field: 103
gate radius for estimate: 10 um
induced charge beyond it: 1.00 %
checks complete
```
